# Spreading resistance of a circular contact

## Statement

**Premises.** A semiconductor of uniform, isotropic resistivity $\rho$ fills the half-space $z>0$. The current is steady and obeys Ohm's law, $\mathbf J=-\nabla V/\rho$, with no sources inside the material. A contact covers the disc $r<a$ of the surface $z=0$, and the rest of the surface is insulating. A current $I>0$ enters through the disc and leaves at infinity, where $V=0$. At large distance $D$ the potential falls as $1/D$, and the dissipated power is finite.

**1. Equipotential disc.** If the semiconductor surface under the contact has one potential $V_0$, then

$$j(r)=\frac{I}{2\pi a\sqrt{a^2-r^2}},\qquad R=\frac{V_0}{I}=\frac{\rho}{4a}.$$

**2. Two equal equipotential discs.** Let their centres be a distance $d>2a$ apart, with $I$ entering at one disc and leaving at the other. The resistance $R_2$ between them satisfies

$$\frac{\rho}{2a}\,(1-\varepsilon)\le R_2\le\frac{\rho}{2a},\qquad \varepsilon=\frac{2}{\pi}\arcsin\frac{a}{d-a},$$

so that $R_2\to\rho/(2a)$ as $d/a\to\infty$.

**3. Uniform-flux disc.** If instead $j=I/(\pi a^2)$ over the disc, the area-averaged potential $\bar V$ of the disc gives

$$\bar R=\frac{\bar V}{I}=\frac{8\rho}{3\pi^2a}.$$

## Proof

### Potential of a surface current density

Conservation of current, $\nabla\cdot\mathbf J=0$, and Ohm's law give $\nabla^2V=0$ for $z>0$. A current $I$ injected at a surface point spreads evenly over hemispheres of area $2\pi s^2$, so its potential at distance $s$ is $\rho I/(2\pi s)$. By superposition, a density $j$ on the disc produces

$$V(P)=\frac{\rho}{2\pi}\int_{\text{disc}}\frac{j\,dS'}{s},\tag{1}$$

where $s$ is the distance from $P$ to the element $dS'$.

This potential meets the surface conditions. An element contributes $j\,dS'\,z/(2\pi s^3)$ to the downward current density, which vanishes as $z\to0$ at any other surface point. Below a point of the disc, the elements within a small surface radius $b$ contribute, with $j$ taken as constant there,

$$j\int_0^b\frac{z\,\sigma\,d\sigma}{(\sigma^2+z^2)^{3/2}}=j\left(1-\frac{z}{\sqrt{z^2+b^2}}\right)\to j\qquad(z\to0).$$

The injected density is therefore $j$ on the disc and zero outside it.

### Equipotential disc

Insert the density of result 1 into (1). Its total is right, because

$$\int_0^a\frac{I}{2\pi a\sqrt{a^2-r^2}}\,2\pi r\,dr=I.$$

Take $P$ on the disc at distance $r$ from the centre. Use polar coordinates $(s,\varphi)$ about $P$, with $\varphi$ measured from the outward radius. Then $dS'/s=ds\,d\varphi$. A source point lies at a distance $r'$ from the centre, where $r'^2=r^2+2rs\cos\varphi+s^2$, so

$$a^2-r'^2=(s_+-s)(s-s_-),\qquad s_\pm=-r\cos\varphi\pm\ell,\qquad \ell=\sqrt{a^2-r^2\sin^2\varphi}.$$

The directions $\varphi$ and $\varphi+\pi$ together make one full chord, along which $s$ runs from $s_-<0$ to $s_+>0$. With $s=-r\cos\varphi+\ell\sin t$,

$$\int_{s_-}^{s_+}\frac{ds}{\sqrt{(s_+-s)(s-s_-)}}=\int_{-\pi/2}^{\pi/2}dt=\pi.\tag{2}$$

Each chord gives $\pi$, whatever its direction and whatever the position of $P$. Integration over $0<\varphi<\pi$ gives $\pi^2$, and

$$V(P)=\frac{\rho}{2\pi}\,\frac{I}{2\pi a}\,\pi^2=\frac{\rho I}{4a}=V_0 .$$

The disc is thus an equipotential.

No other solution has this disc potential. Let $w$ be the difference of two such solutions. Green's first identity gives

$$\int|\nabla w|^2\,d\tau=\oint w\,\frac{\partial w}{\partial n}\,dS .$$

The right side vanishes on the disc, where $w=0$, and on the insulating surface, where $\partial w/\partial n=0$. On a remote hemisphere of radius $D$ the integrand falls as $1/D^3$ while the area grows as $D^2$, so this part tends to zero. Hence $w$ is constant, and it is zero because it vanishes at infinity. This proves result 1.

### Potential outside the disc

For a surface point at $r>a$, a line from $P$ meets the disc if its direction lies within $\arcsin(a/r)$ of the direction to the centre. Each such line crosses a full chord and contributes $\pi$ by (2). The range of angles is $2\arcsin(a/r)$, so

$$V(r)=\frac{\rho}{2\pi}\,\frac{I}{2\pi a}\,2\pi\arcsin\frac ar=\frac{2V_0}{\pi}\arcsin\frac ar .\tag{3}$$

### Two discs

Let $W$ be the sum of the single-disc potential for $+I$ at disc 1 and that for $-I$ at disc 2. Neither part injects current at the other disc, so the disc currents are $+I$ and $-I$. Points of disc 1 lie at least $d-a$ from the centre of disc 2. By (3), therefore,

$$(1-\varepsilon)V_0\le W\le V_0\quad\text{on disc 1.}$$

Let $\Phi$ be the potential that equals $+1$ on disc 1 and $-1$ on disc 2, with the same insulating surface and zero value at infinity. Let its current be $G$ per unit of $\Phi$, so that $R_2=2/G$. Both $W$ and $\Phi$ are odd under reflection in the plane $M$ midway between the discs, and both vanish on $M$.

Extend both functions evenly through $z=0$. Because the surface is insulating outside the discs, the extended functions are harmonic there too. On the side of $M$ that holds disc 1, the boundary then consists of disc 1, $M$ and infinity. The maximum principle, applied to the differences of the functions, gives throughout this region

$$(1-\varepsilon)V_0\,\Phi\le W\le V_0\,\Phi .$$

All three functions vanish on $M$, so the current densities they send into $M$ have the same order. The whole current of disc 1 crosses $M$: the net injected current of the pair is zero, the potentials fall as $1/D^2$, and the flux through a remote surface tends to zero. Hence

$$(1-\varepsilon)V_0\,G\le I\le V_0\,G .$$

With $R_2=2/G$ and $V_0/I=\rho/(4a)$ this is result 2. As $d/a\to\infty$, $\varepsilon\to0$.

### Uniform-flux disc

With constant $j$, equation (1) gives

$$\bar V=\frac{1}{\pi a^2}\,\frac{\rho j}{2\pi}\,K,\qquad K=\iint\frac{dS\,dS'}{s},$$

where both integrations cover the disc. In each pair of elements one lies farther from the centre. Count the pairs by that outer element, at radius $r$. Its partners fill the disc of radius $r$, on whose rim it sits. Seen from the rim, the chord at angle $\varphi$ to the inward radius has length $2r\cos\varphi$, so

$$\int_{r'<r}\frac{dS'}{s}=\int_{-\pi/2}^{\pi/2}2r\cos\varphi\,d\varphi=4r .$$

Either element of a pair may be the outer one, which gives a factor 2:

$$K=2\int_0^a4r\,2\pi r\,dr=\frac{16\pi a^3}{3}.$$

Therefore $\bar V=8\rho ja/(3\pi)$, and $j=I/(\pi a^2)$ turns this into result 3. The power delivered through the disc is $\int jV\,dS=I\bar V$, so $\bar R$ is also the power divided by $I^2$. Its ratio to the equipotential value is

$$\frac{\bar R}{R}=\frac{32}{3\pi^2},$$

which equals 1.081.

## Illustration: ohmic dots on thick n-GaAs

A thick n-GaAs wafer is modelled as a half-space in which electrons carry the current. The assumed electron density is $n=$ 10¹⁶ cm$^{-3}$ and the assumed mobility is $\mu=$ 5000 cm$^2$/(V s). The ohmic dots have radius $a=$ 50 µm, and no voltage drops across the metal–semiconductor interface. With elementary charge $q$, the model resistivity is

$$\rho=\frac{1}{qn\mu},$$

or 0.125 Ω cm.

- **One dot, equipotential:** $R=\rho/(4a)$ is 6.24 Ω. A current of 1 mA raises the dot to 6.24 mV relative to infinity.
- **One dot, uniform flux:** $\bar R=8\rho/(3\pi^2a)$ is 6.75 Ω.
- **Two equipotential dots, centres 2 mm apart:** $\varepsilon$ is 1.63 percent, so $R_2$ lies between 12.28 Ω and 12.48 Ω.

If the resistivity of this model wafer is computed from the two-dot resistance as $2aR_2$, the result does not exceed $\rho$ and falls short of it by at most 1.63 percent.